# When two-level mixing drives a planar radical out of plane

## Result

A planar radical has one electron in two levels at energies $-D$ and $+D$, with $D>0$. An out-of-plane displacement $Q$ of its central atom mixes the levels with matrix element $gQ$, and all other forces contribute the elastic energy $KQ^2/2$ with $K>0$. The energy of the lower state is

$$E(Q)=\tfrac12KQ^2-\sqrt{D^2+g^2Q^2}. \tag{1}$$

The planar form is unstable if and only if

$$g^2>KD,\qquad\text{or}\qquad L\equiv\frac{g^2}{KD}>1. \tag{2}$$

At equality it is still a minimum. Beyond the threshold there are two equivalent minima at $\pm Q_0$, separated by a barrier $B$:

$$Q_0^2=\frac{g^2}{K^2}-\frac{D^2}{g^2},\qquad B=\frac{D(L-1)^2}{2L}. \tag{3}$$

The nuclei are classical here; their quantum motion is sized below. Energies are in eV and lengths in nm, so $g$ is in eV/nm and $K$ in eV/nm². The full separation of the levels is $2D$, which fixes the factors of two that follow.

## Why the mixing is linear

Let $\sigma$ be reflection in the molecular plane. It turns a molecule displaced by $Q$ into one displaced by $-Q$, so the electronic Hamiltonian obeys $\sigma H(Q)\sigma=H(-Q)$. Take two real basis states that do not change with $Q$: one even and one odd under $\sigma$. In a radical such as SiH$_3$ the odd one is the p orbital of the central atom perpendicular to the plane.

For a diagonal element the two parity signs multiply to $+1$, so $H_{ii}(Q)=H_{ii}(-Q)$ and no linear term exists. For the off-diagonal element they multiply to $-1$, so $H_{12}(Q)=-H_{12}(-Q)$ and the leading term is linear. Its coefficient is $g=\langle1|\partial H/\partial Q|2\rangle$ at $Q=0$. The sign of $g$ can be reversed by changing the sign of one basis state, so $g>0$ is chosen.

With the leading terms, and the same quadratic term in both levels,

$$H(Q)=\tfrac12KQ^2\begin{pmatrix}1&0\\0&1\end{pmatrix}+\begin{pmatrix}-D&gQ\\gQ&D\end{pmatrix}. \tag{4}$$

If the two levels had the same parity, $g$ would vanish and this mechanism would be absent.

## Curvature of the planar form

Let $\varepsilon$ be an eigenvalue of the second matrix in (4). Its characteristic equation is

$$(-D-\varepsilon)(D-\varepsilon)-g^2Q^2=\varepsilon^2-D^2-g^2Q^2=0.$$

Hence $\varepsilon=\pm s$ with $s=\sqrt{D^2+g^2Q^2}$, and the lower sign gives (1). For small $x=gQ/D$, the series $\sqrt{1+x^2}=1+x^2/2-x^4/8+\dots$ gives

$$E(Q)=-D+\frac12\left(K-\frac{g^2}{D}\right)Q^2+\frac{g^4}{8D^3}Q^4-\dots \tag{5}$$

The curvature at $Q=0$ is therefore $K-g^2/D$. Second-order perturbation theory gives the same: the lower level is shifted by $-(gQ)^2/(2D)$, the squared coupling over the full gap, and two derivatives of this give $-g^2/D$. The upper surface has curvature $K+g^2/D$, so the mixing stiffens the excited state by as much as it softens the ground state.

$K$ is the bare stiffness, with this mixing left out. The stiffness seen in the out-of-plane vibration of a stable planar molecule already contains the mixing and equals $K-g^2/D$. Putting that value into (2) counts the mixing twice. With $K=1100$ eV/nm², $D=2.5$ eV and $g=50$ eV/nm, the bare stiffness gives $L=0.909$ and a stable planar form with remaining stiffness $1100-1000=100$ eV/nm². Using 100 in place of $K$ would give a ratio of 10 and wrongly predict instability.

## From local to global

A negative curvature proves instability. To exclude a distant minimum below the threshold, and to settle the case of equality, differentiate (1). Since $ds/dQ=g^2Q/s$,

$$E'(Q)=Q\left(K-\frac{g^2}{s}\right). \tag{6}$$

The root $s$ has its smallest value $D$ at $Q=0$ and grows with $|Q|$, so the bracket is smallest at $Q=0$, where it equals $K-g^2/D$.

- For $L<1$ the bracket is positive everywhere. The energy rises on both sides of $Q=0$, which is the only stationary point.
- For $L=1$ the bracket vanishes at $Q=0$ and is positive elsewhere. The planar form is again the only minimum. Setting $g^2=KD$ in (5) shows that it is held by the quartic term $K^2Q^4/(8D)$.
- For $L>1$ the bracket is negative near $Q=0$ and changes sign once on each side. There are two minima and a planar maximum.

This proves (2) as a condition in both directions, for the model (4).

## The bent minima

At $Q_0$ the bracket in (6) vanishes, so $s_0=g^2/K=LD$. Squaring, $D^2+g^2Q_0^2=g^4/K^2$, and division by $g^2$ gives the first part of (3). Since $g^2=LKD$, it can also be written

$$Q_0^2=\frac DK\left(L-\frac1L\right). \tag{7}$$

The energy at the minimum is

$$E(Q_0)=\frac D2\left(L-\frac1L\right)-LD=-\frac D2\left(L+\frac1L\right).$$

The planar energy is $-D$. The difference is

$$B=-D-E(Q_0)=\frac D2\left(L+\frac1L-2\right)=\frac{D(L-1)^2}{2L}.$$

For the stiffness at the minimum, use $d(Q/s)/dQ=1/s-g^2Q^2/s^3=D^2/s^3$ in (6):

$$E''(Q)=K-\frac{g^2D^2}{s^3},\qquad E''(Q_0)=K\left(1-\frac1{L^2}\right). \tag{8}$$

The last form follows from $g^2D^2/(LD)^3=g^2/(L^3D)=K/L^2$.

The composition of the state follows from the derivative of the electronic energy $-s$ with respect to $D$. It equals the expectation value of $\partial H/\partial D$, which is $w_{up}-w_{low}$, where the $w$ are the weights of the two levels. Hence $w_{low}-w_{up}=D/s$. With $w_{low}+w_{up}=1$ and $s_0=LD$,

$$w_{up}=\frac12\left(1-\frac1L\right). \tag{9}$$

Just above the threshold, put $L=1+\eta$ with small $\eta$. Then $Q_0^2\approx2\eta D/K$, $B\approx D\eta^2/2$ and $E''(Q_0)\approx2K\eta$. The displacement grows as the square root of $\eta$, while the barrier grows only as its square. For $L\gg1$, $Q_0\to g/K$, $w_{up}\to1/2$ and $B\to g^2/(2K)-D$.

The barrier is sensitive to its inputs. At fixed $D$,

$$\frac LB\frac{dB}{dL}=\frac{L-1/L}{L+1/L-2}=\frac{L+1}{L-1}.$$

For $L=1.536$ this is 4.7, so a 1% change of $g$, which changes $L$ by 2%, changes $B$ by 9 to 10%.

## Parameters from an energy curve

An electronic-structure calculation gives $Q_0$, $B$ and the planar curvature $k_0=-K(L-1)$. From (7) and (3),

$$|k_0|Q_0^2=\frac{D(L-1)(L^2-1)}{L}=2B(L+1).$$

The parameters follow in order:

$$L=\frac{|k_0|Q_0^2}{2B}-1,\quad K=\frac{|k_0|}{L-1},\quad D=\frac{2LB}{(L-1)^2},\quad g=\sqrt{LKD}. \tag{10}$$

If $|k_0|Q_0^2\le4B$, this gives $L\le1$ and the curve does not have the shape (1). Three data fix three parameters, so a successful inversion tests no more than the inequality $|k_0|Q_0^2>4B$. Comparing the computed stiffness at the minimum with (8) would provide an independent test of the shape (1), though not of its origin in two levels.

## Other electron counts and more levels

Let the two levels hold $n_{low}$ and $n_{up}$ electrons in a mean-field picture. Their energies sum to $-(n_{low}-n_{up})s$, so the condition becomes

$$(n_{low}-n_{up})\,g^2>KD. \tag{11}$$

One and three electrons give the same condition. Two electrons halve the required $g^2$, and four give no drive. This comparison holds $g$, $D$ and $K$ fixed, although in a real molecule they change with charge.

In a planar radical the half-filled odd level can lie between a filled even level, at a distance $a$ below, and an empty even level, at a distance $b$ above. Call the couplings $g_1$ and $g_2$. The outer levels have the same parity and do not mix linearly. To second order, each of the two lower electrons gains $g_1^2Q^2/a$, while the unpaired one loses $g_1^2Q^2/a$ and gains $g_2^2Q^2/b$. The total is $-(g_1^2/a+g_2^2/b)Q^2$, so the planar curvature is

$$K-\frac{2g_1^2}{a}-\frac{2g_2^2}{b}. \tag{12}$$

Setting $g_1=0$ and $b=2D$ recovers $K-g^2/D$. When both partners matter, a two-level fit returns effective values of $K$, $g$ and $D$, and (9) in general no longer gives the weight of the even levels in the half-filled orbital.

The response to charge depends on which partner dominates. If it is the empty level above, removing the unpaired electron removes the drive and adding one doubles it. If it is the filled level below, the trend is reversed. Only the direction of this trend carries over to a real molecule. At the UMP2/def2-SVP level with Si–H held at 0.148 nm, the planar curvatures of SiH$_3^+$, SiH$_3$ and SiH$_3^-$ are about $+740$, $-690$ and $-1050$ eV/nm² (the anion value is rough in a basis without diffuse functions). The order is that of an empty partner above, but the steps are far from equal, and the cation value is well below the bare $K$ fitted to the radical in the example below.

## Levels of different stiffness

Let the lower level have stiffness $K_1$ and the upper one $K_2$, and put $\alpha=(K_2-K_1)/4$. The lower eigenvalue is

$$E=\tfrac14(K_1+K_2)Q^2-\sqrt{(D+\alpha Q^2)^2+g^2Q^2}.$$

To second order the root is $D+\alpha Q^2+g^2Q^2/(2D)$. Since $(K_1+K_2)/4-\alpha=K_1/2$, the planar curvature is $K_1-g^2/D$, and $K_2$ drops out of the local criterion. It does affect the barrier, because the bent state contains some of the upper level.

## Worked example: a silyl-like radical

The round values $D=2.5$ eV, $g=65$ eV/nm and $K=1100$ eV/nm² were chosen to give a height and barrier of the size expected for the free silyl radical SiH$_3$, the smallest molecular relative of a silicon dangling bond. Then

$$\frac{g^2}{D}=\frac{4225}{2.5}=1690\ \text{eV/nm}^2,\qquad L=\frac{1690}{1100}=1.536.$$

The planar curvature is $1100-1690=-590$ eV/nm², so the planar form is unstable. The critical coupling is $\sqrt{1100\times2.5}=52.44$ eV/nm. From (3),

$$Q_0=\sqrt{0.003492-0.001479}\ \text{nm}=0.0449\ \text{nm},$$

$$B=\frac{2.5\times0.5364^2}{2\times1.5364}\ \text{eV}=0.234\ \text{eV}\quad(22.6\ \text{kJ/mol}).$$

The stiffness at the minimum is 634 eV/nm², and the upper level has a weight of 17%.

The numerical output also lists a critical coupling found by comparing the diagonalized energies at $Q=0$ and $Q=0.0002$ nm. It differs from the formula by one unit in the last printed digit. Equal energies at a finite displacement $q$ require $\sqrt{D^2+g^2q^2}=D+Kq^2/2$, hence $g^2=KD+K^2q^2/4$. This raises $g$ by about 0.0001 eV/nm, enough to change the rounding.

If the upper level is made 20% softer or stiffer with the other parameters fixed, the barrier becomes 0.28 or 0.20 eV. First-order perturbation theory at fixed $Q_0$ gives a change of $w_{up}\times220\,Q_0^2/2\approx0.039$ eV in either direction. Readjustment of $Q$ and of the mixing lowers the bent energy further in both cases, which makes the gain larger than the loss.

### Comparison with computed molecules

Energies at the UMP2/def2-SVP level, with Si–H and C–H bonds held at the rough lengths 0.148 and 0.108 nm, give planar curvatures of $-690$ eV/nm² for SiH$_3$ and $+146$ eV/nm² for CH$_3$. They are taken from a finite displacement of 0.005 nm, so they include a little of the quartic term and lie above the true curvatures, by somewhat less than 10 eV/nm² in both molecules. At this level planar SiH$_3$ is unstable and planar CH$_3$ is stable against the displacement. The computed SiH$_3$ height is 0.0449 nm and its barrier 0.273 eV, so the model barrier is 14% below the computed one. The close agreement in height reflects the choice of parameters and is not a prediction. These values are not converged in the basis. With def2-TZVP the planar curvatures become $-613$ eV/nm² for SiH$_3$ and $+216$ eV/nm² for CH$_3$, the height 0.0452 nm and the barrier 0.257 eV, so the model barrier is then 9% below the computed one. The signs of the curvatures do not change.

Inserting the computed SiH$_3$ values in (10) gives $D\approx2.8$ eV and $g\approx74$ eV/nm. With these values, the quartic term in (5) shows that the finite displacement has raised the planar curvature by about 1%. Correcting for this gives $L\approx1.6$, $K\approx1.2\times10^3$ eV/nm², $D\approx2.6$ eV and $g\approx70$ eV/nm, close to the round values in this basis. The inversion amplifies errors: a 1% change of the planar curvature alone changes $D$ by 7 to 8%. With def2-TZVP data the same inversion gives $L\approx1.45$, $K\approx1.4\times10^3$ eV/nm², $D\approx3.6$ eV and $g\approx85$ eV/nm, so the fitted $D$ is uncertain by tens of percent. The shape test by (8) is passed in both bases: the computed stiffness at the minimum is about 730 eV/nm² in def2-SVP and 710 eV/nm² in def2-TZVP, against about 720 eV/nm² from (8) with the fitted parameters. The calculation omits correlation beyond second order, a complete basis and relaxation of the bond lengths; relaxing the bonds lowers the def2-SVP barrier by about 0.006 eV. It also yields total energies, so it does not by itself show that mixing of two levels is the cause of the instability.

### Motion of the nuclei

For three hydrogen atoms moving together against silicon, the reduced mass is $3m_Hm_{Si}/(3m_H+m_{Si})=2.73$ u. The harmonic quantum at the minimum is 98.5 meV and the computed zero-point energy is 48 meV. The lowest level thus lies about 186 meV below the barrier top, and the bent structure is meaningful. Closer to the threshold $B$ falls as $(L-1)^2$, and a classical instability can then be hidden by zero-point motion.

Tunnelling splits the lowest level by 25.1 µeV on the lower surface alone, which corresponds to a transfer time of 82 ps between the wells. These digits belong to the model and serve the comparison that follows. For the real radical at most the order of magnitude is meaningful, because the splitting depends exponentially on the barrier and the mass, and the mass used here leaves out the radial motion of the hydrogen atoms. Including that motion at fixed bond length lowers the splitting to about 20 µeV, and parameters fitted to the computed energy curves give 12 to 15 µeV. With both surfaces included the splitting is 24.5 µeV, about 3% smaller, and the ground level rises by 0.27 meV. Much of this rise has a simple origin. The mixing angle $\theta=\tfrac12\arctan(gQ/D)$ changes with $Q$ at the rate $\theta'=gD/(2s^2)$, which adds $\hbar^2\theta'^2/(2\mu)$ to the lower surface, $\mu$ being the reduced mass. This is about 1.3 meV at $Q=0$ and $1/L^4$ times that, 0.23 meV, at $Q_0$. It raises the barrier, in line with the smaller splitting.

At 300 K, $B/k_BT=9.05$. The classical estimate, the vibration frequency times $e^{-B/k_BT}$, gives $2.8\times10^9$ inversions per second, or one in about 0.4 ns. It neglects recrossing and also tunnelling, which is faster in this model: the transfer time of 82 ps found above is already shorter. In this model, a free radical observed for much longer than a nanosecond at 300 K shows an average over both bent forms.

## Use at the Si/SiO$_2$ interface

A constant force $F>0$ along $Q$ adds $-FQ$ to the energy, and stationary points then satisfy $E'(Q)=F$. The minimum on the negative side survives until $F$ reaches the largest value of $E'$ between $-Q_0$ and 0. There $E''=0$, so (8) gives $s^3=g^2D^2/K=LD^3$, or $s=DL^{1/3}$. It follows that $|Q|=(D/g)\sqrt{L^{2/3}-1}$ and $g^2/s=KL^{2/3}$. Inserting both in (6) gives

$$F_c=\frac{KD}{g}\left(L^{2/3}-1\right)^{3/2}. \tag{13}$$

For the example $F_c=8.07$ eV/nm. An elastic energy $K(Q-Q_r)^2/2$ centred on an off-plane rest position $Q_r$ contains the force $KQ_r$. The second minimum therefore disappears once $Q_r$ exceeds $8.07/1100=0.0073$ nm.

The real interface defect breaks the assumption of a mirror plane. Its silicon atom is bonded to three silicon atoms on one side and faces the oxide on the other. With a rough Si–Si bond length of 0.235 nm, an ideal tetrahedral site lies one third of a bond length, 0.078 nm, above the plane of its three neighbours. This is about eleven times the limit just found. If the lattice favours a rest position anywhere near that site, and if the molecular $K$, $g$ and $D$ are of the right size there, the symmetric double well is gone and the barrier of 0.234 eV is not an inversion barrier of the defect. The transfer of the parameters is an assumption, since the back bonds and the oxide change all three.

What carries over is the softening. If the electronic matrix in (4) is kept, the mixing contributes $-g^2D^2/s^3$ to the stiffness along $Q$ for any smooth elastic energy, as in (8), and this contribution weakens as the atom moves away from the plane. Without the mirror plane, however, the diagonal elements can also contain terms linear in $Q$, and the coupling need not vanish at $Q=0$. As long as all elements are at most linear in $Q$, the lower eigenvalue still never curves upward: it is the minimum, over all normalized states, of expectation values that are straight lines in $Q$. For an interface atom, criterion (2) should therefore be replaced by a minimization of the energy with the electronic matrix and the elastic term of the actual site. The criterion itself applies when the plane of the three neighbours is a mirror plane of the whole system, one pair of levels holding one or three electrons dominates the mixing, and $K$ has been determined without that mixing. For two electrons, (11) takes its place.

## Computed values

```
half level separation D = 2.50 eV
coupling g = 65.0 eV/nm
bare stiffness K = 1100 eV/nm^2
g^2/D = 1690 eV/nm^2
ratio L = g^2/(K D) = 1.5364
critical coupling, formula = 52.440 eV/nm
critical coupling, from energies = 52.441 eV/nm
planar curvature K - g^2/D = -590 eV/nm^2
height of minimum Q0 = 0.0449 nm
barrier B = 0.2341 eV
barrier B = 22.6 kJ/mol
stiffness at minimum = 634 eV/nm^2
upper-level weight at minimum = 0.1746
planar case: coupling = 50.0 eV/nm
planar case: L = 0.9091
planar case: curvature = 100 eV/nm^2
inversion mass = 2.730 u
harmonic quantum at minimum = 98.5 meV
zero-point energy = 48.1 meV
tunnel splitting, lower surface = 25.10 micro-eV
tunnel splitting, both surfaces = 24.46 micro-eV
ground-level shift from second surface = 0.27 meV
tunnelling time h/(2 splitting) = 82.4 ps
temperature = 300 K
thermal energy kT = 25.85 meV
barrier/kT = 9.05
classical inversion rate = 2.79e+09 1/s
barrier, upper level 20% softer = 0.2805 eV
barrier, upper level 20% stiffer = 0.2009 eV
force removing second minimum = 8.07 eV/nm
equivalent off-plane rest position = 0.0073 nm
rough Si-Si bond length = 0.235 nm
height of tetrahedral Si site = 0.0783 nm
Si-H bond length held at = 0.148 nm
C-H bond length held at = 0.108 nm
SiH3 UMP2/def2-SVP planar curvature = -690 eV/nm^2
SiH3 UMP2/def2-SVP height = 0.0449 nm
SiH3 UMP2/def2-SVP barrier = 0.273 eV
CH3 UMP2/def2-SVP planar curvature = 146 eV/nm^2
```
